# Final precursor uptake when molecules consume one or two hydroxyls, part 1

(Sections cited here and not found follow in the second part.)

## First half: the well-mixed surface

A surface covered with hydroxyl groups is exposed to a precursor vapour. A molecule can attach by reacting with one hydroxyl or with two. In either case one precursor molecule is added to the surface, and each hydroxyl that reacts releases one ligand as a volatile by-product. For titanium tetrachloride the two reactions are

$$
\mathrm{OH}+\mathrm{TiCl_4}\rightarrow \mathrm{O\,TiCl_3}+\mathrm{HCl},
$$

$$
2\,\mathrm{OH}+\mathrm{TiCl_4}\rightarrow \mathrm{O_2\,TiCl_2}+2\,\mathrm{HCl}.
$$

The reaction stops when the hydroxyls are used up, so the dose is self-limiting. The amount attached at that point still depends on the competition between the two reactions, because a hydroxyl that reacts as half of a pair brings in only half a molecule.

Let $h$ be the hydroxyl density divided by its initial value, and let $u$ be the number of attached molecules per initial hydroxyl. At the start $h=1$ and $u=0$. The following assumptions hold throughout this half:

- All hydroxyls are equivalent, and they are well mixed: the chance of finding two of them ready for a pair reaction is proportional to $h^2$.
- Attachment is irreversible, and no hydroxyls are regenerated.
- An attached molecule neither blocks nor consumes further hydroxyls.
- The rates of both reactions are proportional to the precursor pressure.

### (a) From events to rate equations

**Single events occur at rate $k_1h$ and pair events at rate $k_2h^2$, both counted per initial hydroxyl. Write the equations for $h$ and $u$, and relate $k_2$ to the reaction rate of one particular pair.**

**Solution.** A single event removes one hydroxyl and a pair event removes two. The hydroxyl balance is therefore

$$
\frac{dh}{dt}=-k_1h-2k_2h^2. \tag{1}
$$

Each event of either kind adds one molecule, so there is no factor of two in the uptake:

$$
\frac{du}{dt}=k_1h+k_2h^2. \tag{2}
$$

Both coefficients have the unit of inverse time, because $h$ and $u$ are dimensionless.

To see what $k_2$ stands for, take a surface with $M$ initial hydroxyls, of which $n=Mh$ remain. There are $n(n-1)/2$ different pairs. If every pair reacts at the same rate $w$, the number of pair events per unit time and per initial hydroxyl is

$$
\frac{w}{M}\,\frac{n(n-1)}{2}
=\frac{wM}{2}\,h\left(h-\frac1M\right)
\approx\frac{wM}{2}\,h^2 .
$$

The last step holds when many hydroxyls remain, $n\gg1$. Comparison with $k_2h^2$ gives $k_2=wM/2$. The factor of one half comes from counting each pair once.

The meaning of $k_2$ must be kept fixed, since a rate law is sometimes written for the loss of hydroxyls instead of the number of events. If the loss by pairs is written as $k_2'h^2$, then $k_2'=2k_2$, and every formula below must be converted with this relation.

### (b) The final uptake

**Find $u$ as a function of the hydroxyl fraction still present, and from it the uptake $U$ after complete consumption. Take $k_1>0$ and $k_2>0$. Show that the shape of the pressure pulse does not matter.**

**Solution.** The question concerns how much is attached, not when, so time can be eliminated. Let the pressure vary as a positive factor $p(t)$ that multiplies both rates. Then

$$
\frac{dh}{dt}=-p(t)\,h\,(k_1+2k_2h),\qquad
\frac{du}{dt}=p(t)\,h\,(k_1+k_2h).
$$

While $h>0$ and $p>0$, $h$ falls steadily and can serve as the independent variable. Dividing the second equation by the first cancels both $p(t)$ and one factor of $h$:

$$
-\frac{du}{dh}=\frac{k_1+k_2h}{k_1+2k_2h}\equiv Y(h). \tag{3}
$$

The quantity $Y(h)$ is the number of molecules attached per hydroxyl consumed at that stage of the reaction. The pressure is absent from it, so two pulses of different shape follow the same curve $u(h)$. They differ only in how fast they move along it.

To integrate, write the numerator in terms of the denominator:

$$
k_1+k_2h=\frac12\,(k_1+2k_2h)+\frac{k_1}{2}.
$$

Hence

$$
Y(h)=\frac12+\frac{k_1}{2}\,\frac{1}{k_1+2k_2h}.
$$

The uptake is zero at $h=1$. Integrating $-du=Y\,dh$ from the present value $h$ up to 1 gives

$$
u(h)=\int_h^1 Y(s)\,ds
=\frac{1-h}{2}+\frac{k_1}{2}\int_h^1\frac{ds}{k_1+2k_2s}.
$$

The derivative of $\ln(k_1+2k_2s)$ with respect to $s$ is $2k_2/(k_1+2k_2s)$. The remaining integral is therefore the difference of the logarithms divided by $2k_2$, and

$$
u(h)=\frac{1-h}{2}+\frac{k_1}{4k_2}
\ln\frac{k_1+2k_2}{k_1+2k_2h}. \tag{4}
$$

Complete consumption means $h\to0$, which gives

$$
\boxed{\,U=\frac12+\frac{k_1}{4k_2}
\ln\left(1+\frac{2k_2}{k_1}\right)\,} \tag{5}
$$

Equivalently, $U$ is the average of $Y(h)$ over all $h$ between 0 and 1. On the fresh surface $Y=(k_1+k_2)/(k_1+2k_2)$. It rises to 1 as the hydroxyls become scarce, because pairs disappear faster than single hydroxyls. Using the initial ratio of the two reactions for the whole dose would therefore underestimate the uptake.

The law can be compared with individual random events, without using the differential equations. For $k_2/k_1=3$ and 200,000 initial hydroxyls, drawing single and pair events one after another with the rates of part (a) gave $U=0.6612$, while equation (5) gives $0.6622$. The difference is $0.0010$. The standard deviation of the simulated uptake for this number of hydroxyls is about $0.0006$. The difference is less than two standard deviations, so the two values are consistent.

### (c) The time needed

**For constant pressure, solve for $h(t)$. Does $h$ reach zero? Find the dose time for a chosen remaining fraction, the uptake missed by stopping there, and the behaviour when $k_1=0$.**

**Solution.** Equation (1) becomes linear in the variable $y=1/h$. Since $dy/dt=-(1/h^2)\,dh/dt$,

$$
\frac{dy}{dt}=\frac{k_1h+2k_2h^2}{h^2}=k_1y+2k_2 .
$$

The combination $y+2k_2/k_1$ has the same time derivative as $y$, and that derivative equals $k_1(y+2k_2/k_1)$. It therefore grows exponentially. With $y(0)=1$,

$$
\frac1h+\frac{2k_2}{k_1}
=\left(1+\frac{2k_2}{k_1}\right)e^{k_1t}. \tag{6}
$$

Put $E=e^{-k_1t}$. Multiplying equation (6) by $k_1E$ gives

$$
\frac{k_1E}{h}+2k_2E=k_1+2k_2,
$$

and solving for $h$ gives

$$
h(t)=\frac{k_1E}{k_1+2k_2(1-E)} . \tag{7}
$$

At late times $E$ is small and

$$
h(t)\approx\frac{k_1}{k_1+2k_2}\,e^{-k_1t}.
$$

The hydroxyl fraction approaches zero but does not reach it at a finite time. The final decay is set by $k_1$ alone. Pair events hasten the early consumption and reduce the prefactor, but they do not change the exponential rate of the tail.

Equation (6) also gives the time directly. Its left side is $(k_1+2k_2h)/(k_1h)$, and the bracket on the right is $(k_1+2k_2)/k_1$. Division and a logarithm yield

$$
t(h)=\frac1{k_1}\ln\frac{k_1+2k_2h}{h\,(k_1+2k_2)} . \tag{8}
$$

If the pressure varies and $k_2/k_1$ stays fixed, the product $k_1t$ is replaced by the time integral of $k_1$.

The uptake missed by stopping at $h$ is the difference between equations (5) and (4):

$$
U-u(h)=\frac h2+\frac{k_1}{4k_2}
\ln\left(1+\frac{2k_2h}{k_1}\right).
$$

For $2k_2h/k_1\ll1$, use $\ln(1+x)\approx x-x^2/2$ with $x=2k_2h/k_1$. The logarithmic term becomes $h/2-k_2h^2/(2k_1)$, so

$$
U-u(h)\approx h-\frac{k_2h^2}{2k_1}. \tag{9}
$$

To leading order each remaining hydroxyl would have taken up one more molecule, because the last hydroxyls react singly.

When $k_1=0$ the equation for $y$ is $dy/dt=2k_2$, and

$$
h(t)=\frac1{1+2k_2t},\qquad u(t)=\frac{1-h(t)}2 .
$$

The limit is $U=1/2$, as expected if all hydroxyls react in pairs. The approach now follows an inverse power of time instead of an exponential, since the last hydroxyls must wait for partners.

### (d) What is bound, and how many ligands remain

**Let $m$ and $b$ be the final numbers of singly and doubly bound molecules per initial hydroxyl. Express them through $U$. If the precursor arrives with $q$ ligands, how many remain on an attached molecule on average? Can the by-product reveal $k_2/k_1$?**

**Solution.** Counting molecules and counting hydroxyls gives two equations:

$$
m+b=U,\qquad m+2b=1 .
$$

Subtracting the first from the second gives $b$, and the first then gives $m$:

$$
b=1-U,\qquad m=2U-1. \tag{10}
$$

With equation (5), the singly bound number is

$$
m=\frac{k_1}{2k_2}\ln\left(1+\frac{2k_2}{k_1}\right).
$$

Here $m$ is counted per initial hydroxyl. The share of attached molecules that are singly bound is $m/U$.

One ligand leaves for each hydroxyl consumed. After complete consumption, one by-product molecule has left per initial hydroxyl, while $U$ precursor molecules have attached. The average by-product per attached molecule is $1/U$, and the average number of retained ligands is

$$
q_{\rm left}=q-\frac1U . \tag{11}
$$

A measurement of the by-product per attached molecule thus gives $U$, provided that the hydroxyls are fully consumed and no other reaction releases the same by-product. To recover the rate ratio $r=k_2/k_1$, the function $U(r)$ must not take the same value twice. Dividing numerator and denominator of $Y$ by $k_1$ and differentiating gives

$$
\frac{\partial}{\partial r}\,\frac{1+rh}{1+2rh}
=\frac{h(1+2rh)-2h(1+rh)}{(1+2rh)^2}
=-\frac{h}{(1+2rh)^2}.
$$

This is negative for every $h>0$. The average of $Y$ over $h$ therefore decreases steadily with $r$, and within this model one value of $U$ between $1/2$ and 1 corresponds to one value of $r$.

### (e) Rare pairs and dominant pairs

**Expand $U$ for small and large $r=k_2/k_1$. Explain why the approach to one half is slow.**

**Solution.** In terms of $r$, equation (5) reads

$$
U(r)=\frac12+\frac{\ln(1+2r)}{4r}.
$$

For small $r$, the logarithm is $2r-2r^2+8r^3/3-\dots$. Division by $4r$ gives

$$
U=1-\frac r2+\frac{2r^2}{3}-\dots \tag{12}
$$

The first correction can be checked by counting. When pairs are rare, $h\approx e^{-k_1t}$, and the number of pair events is $\int_0^\infty k_2e^{-2k_1t}\,dt=r/2$. Each pair event reduces the uptake by one molecule compared with two single events.

For large $r$, write $\ln(1+2r)=\ln(2r)+\ln[1+1/(2r)]$. The last term is about $1/(2r)$ and contributes $1/(8r^2)$ to $U$. Thus

$$
U\approx\frac12+\frac{\ln(2r)}{4r}. \tag{13}
$$

The full formula gives these values:

| $k_2/k_1$ | $U$ |
|---:|---:|
| 0.01 | 0.9951 |
| 0.1 | 0.9558 |
| 1 | 0.7747 |
| 10 | 0.5761 |
| 100 | 0.5133 |

The logarithm slows the approach to one half. Its origin is visible in the singly bound number, $m=\int_0^1dh/(1+2rh)$. The two reactions consume hydroxyls equally fast at $h=1/(2r)$. Below this value the integral contributes $(\ln2)/(2r)$. Above it, the contribution is $\ln[(1+2r)/2]/(2r)$. For $r=100$ the second part is 6.7 times the first. Most singly bound molecules then attach while pair reactions still consume more hydroxyls: single reactions take the smaller share of the hydroxyls there, but that stage covers nearly the whole range of $h$.

## Second half: a silica surface and the limits of mixing

The symbols carried over are the remaining hydroxyl fraction $h$, the attached molecules per initial hydroxyl $u$, and the final value $U$. Single events have rate $k_1h$ and consume one hydroxyl; pair events have rate $k_2h^2$ and consume two. With $r=k_2/k_1$, the well-mixed result is

$$
U=\frac12+\frac{\ln(1+2r)}{4r}.
$$

At constant pressure, the time to reach $h$ is

$$
t(h)=\frac1{k_1}\ln\frac{1+2rh}{h(1+2r)}.
$$

The final singly and doubly bound numbers are $m=2U-1$ and $b=1-U$. The molecules attached per hydroxyl consumed are $Y(h)=(1+rh)/(1+2rh)$.

### (f) Changing the initial hydroxyl density

**Let $N$ be the hydroxyl density per area, with initial value $N_0$. Pair events occur at rate $\kappa N^2$ per area. Find the final density $N_s$ of attached molecules. How does it grow with $N_0$ if $k_1$ and $\kappa$ are held fixed?**

**Solution.** The hydroxyl balance per area is

$$
\frac{dN}{dt}=-k_1N-2\kappa N^2 .
$$

Insert $N=N_0h$ and divide by $N_0$:

$$
\frac{dh}{dt}=-k_1h-2\kappa N_0h^2 .
$$

Hence $k_2=\kappa N_0$. The coefficient $k_2$ is not a property of the reaction alone, since it contains the initial density. Multiplying $U$ by $N_0$ gives

$$
N_s=\frac{N_0}{2}+\frac{k_1}{4\kappa}
\ln\left(1+\frac{2\kappa N_0}{k_1}\right). \tag{14}
$$

Its derivative is

$$
\frac{dN_s}{dN_0}
=\frac12+\frac12\,\frac1{1+2\kappa N_0/k_1}
=\frac{k_1+\kappa N_0}{k_1+2\kappa N_0}. \tag{15}
$$

This slope falls from 1 at low density towards $1/2$ at high density. It equals $Y$ on the fresh surface, for a simple reason. A surface with slightly more hydroxyls first consumes the excess, at the yield $Y(1)$, and then follows the same course as the surface that started with fewer. A well-mixed surface keeps no memory of how it reached a given density.

For $\kappa/k_1=0.5\ \mathrm{nm^2}$, initial densities of 0.5, 1, 2 and 4 hydroxyls per $\mathrm{nm^2}$ give 0.45, 0.85, 1.55 and 2.80 molecules per $\mathrm{nm^2}$. An eightfold increase in hydroxyls raises the uptake by a factor of 6.2. These numbers omit crowding, which becomes more serious as the density rises.

For a well-mixed surface, the final uptake, the dose time and the effect of the initial hydroxyl density now follow from the rates of the single and pair reactions. What remains is to apply these results to titanium tetrachloride on silica and to test them against fixed hydroxyl positions, crowding, later closing and a change of temperature.
